\section*{The effective-mass donor binding energy in GaAs}

\section{Problem}

A donor atom in GaAs, for example silicon on a gallium site, has one valence electron more than the atom it replaces. The extra electron is held weakly by the positive charge left on the donor. The conduction band of GaAs has its minimum at the zone centre, where the band mass is $m=0.067$ electron masses, and the static relative permittivity is $\varepsilon=12.9$. Show that in the effective-mass approximation the binding energy is about 5.5 meV, and find the size of the orbit.

Atomic units are used in the algebra: $\hbar$, the electron mass, the elementary charge and $4\pi\varepsilon_0$ are all 1. Energy is then in hartree and length in bohr. One hartree is two rydbergs, with $1\,\mathrm{Ry}=13.6057$ eV, and one bohr is 0.52918 \AA. Energies are counted from the conduction-band edge, so a bound state has $E<0$ and its binding energy is $E_b=-E>0$.

\section{A tempting solution}

Hydrogen has a binding energy of 1 Ry. Replacing the electron mass by $m$ multiplies this by $m$. The crystal weakens the Coulomb attraction by the factor $\varepsilon$, so the energy is divided by $\varepsilon$:
\begin{equation}
E_b\overset{?}{=}\frac{m}{\varepsilon}\,\mathrm{Ry}
=\frac{0.067\times13.6057\ \mathrm{eV}}{12.9}=0.071\ \mathrm{eV}.
\label{wrong}
\end{equation}
This is 71 meV, about thirteen times the value to be shown.

\section{Where it fails}

The first step is sound: for $\varepsilon=1$ the binding energy is indeed $m$ Ry, as will follow below. The fault is in the second. The medium divides the \emph{potential} energy by $\varepsilon$, but the binding energy also contains kinetic energy, which the medium does not divide.

To see what this does, take a normalized trial function of adjustable radius $b$,
\begin{equation}
F_b(r)=\frac{e^{-r/b}}{\sqrt{\pi b^3}},\qquad
\int_0^\infty 4\pi r^2e^{-2r/b}\,dr=4\pi\,\frac{2}{(2/b)^3}=\pi b^3 .
\end{equation}
Since $dF_b/dr=-F_b/b$, its kinetic energy is
\begin{equation}
\langle T\rangle=\frac1{2m}\int|\nabla F_b|^2d^3r=\frac{1}{2mb^2}.
\end{equation}
The mean inverse distance is
\begin{equation}
\Big\langle\frac1r\Big\rangle=\frac{4}{b^3}\int_0^\infty r\,e^{-2r/b}dr
=\frac4{b^3}\,\frac{b^2}{4}=\frac1b ,
\end{equation}
so with the potential energy $-1/(\varepsilon r)$ the total is
\begin{equation}
E(b)=\frac1{2mb^2}-\frac1{\varepsilon b}.
\label{eb}
\end{equation}

Without the medium, $\varepsilon=1$, the minimum lies at $b=1/m$, where the kinetic energy is $m/2$ and the potential energy $-m$. Now switch on the medium and hold this orbit fixed. The kinetic energy stays at $m/2$, which is $0.067\times13.6057=0.912$ eV. The potential energy becomes $-m/\varepsilon$, which is $-2\times0.912/12.9=-0.141$ eV. The sum is $+0.770$ eV: in the old orbit the electron is not bound at all. It must spread out to lower its kinetic energy, and in doing so it moves away from the donor and loses attraction a second time. Equation (\ref{wrong}) counts the first loss and misses the second.

Setting the derivative of (\ref{eb}) to zero gives the new radius:
\begin{equation}
-\frac1{mb^3}+\frac1{\varepsilon b^2}=0
\quad\Longrightarrow\quad b=\frac{\varepsilon}{m},\qquad
E=\frac{m}{2\varepsilon^2}-\frac{m}{\varepsilon^2}=-\frac{m}{2\varepsilon^2}.
\label{trial}
\end{equation}
This is a trial energy. Two things remain to be shown: that the electron obeys a hydrogen-like equation with mass $m$, and that no other function gives a lower energy.

\section{The equation for the envelope}

\textbf{Screening.} Around a charge $+1$ in a linear, isotropic medium, Gauss's law gives the field $1/(\varepsilon r^2)$, directed outward. The electron has charge $-1$ and is pulled inward with that force. With the zero of energy at infinity,
\begin{equation}
U(r)=-\int_r^\infty\frac{dr'}{\varepsilon r'^2}=-\frac{1}{\varepsilon r}.
\end{equation}

\textbf{Mass.} Let $\phi_{\mathbf k}=V^{-1/2}e^{i\mathbf k\cdot\mathbf r}u_{\mathbf k}(\mathbf r)$ be the conduction-band states of the perfect crystal of volume $V$, with energies $E(\mathbf k)$ and $|u_{\mathbf k}|^2$ averaging to 1 over a cell. Write the donor state as $\psi=\sum_{\mathbf k}c_{\mathbf k}\phi_{\mathbf k}$ and project the Schr\"odinger equation on $\phi_{\mathbf k}$:
\begin{equation}
E(\mathbf k)c_{\mathbf k}+\sum_{\mathbf k'}\langle\phi_{\mathbf k}|U|\phi_{\mathbf k'}\rangle c_{\mathbf k'}=Ec_{\mathbf k}.
\label{proj}
\end{equation}
Suppose that the $c_{\mathbf k}$ are appreciable only near $\mathbf k=0$. Three simplifications follow.

First, $u_{\mathbf k}$ may be replaced by $u_0$. The periodic function $|u_0|^2$ is a sum $\sum_{\mathbf G}B_{\mathbf G}e^{i\mathbf G\cdot\mathbf r}$ over reciprocal lattice vectors, with $B_0=1$. The matrix element becomes $\sum_{\mathbf G}B_{\mathbf G}\tilde U(\mathbf k-\mathbf k'-\mathbf G)$, where $\tilde U(\mathbf q)=V^{-1}\int U e^{-i\mathbf q\cdot\mathbf r}d^3r$. For a Coulomb potential $\tilde U\propto1/q^2$. The terms with $\mathbf G\neq0$ are therefore smaller than the main one by about $(q/G)^2$, and are dropped.

Second, other bands are left out. Their cell functions at $\mathbf k=0$ are orthogonal to $u_0$, so the coupling through the smooth part of $U$ vanishes at this order.

Third, near an isotropic minimum $E(\mathbf k)=k^2/(2m)$, which defines $m$. Equation (\ref{proj}) is now
\begin{equation}
\frac{k^2}{2m}c_{\mathbf k}+\sum_{\mathbf k'}\tilde U(\mathbf k-\mathbf k')c_{\mathbf k'}=Ec_{\mathbf k}.
\end{equation}
Multiply by $V^{-1/2}e^{i\mathbf k\cdot\mathbf r}$ and sum over $\mathbf k$. With the envelope $F=V^{-1/2}\sum_{\mathbf k} c_{\mathbf k}e^{i\mathbf k\cdot\mathbf r}$, the factor $k^2$ becomes $-\nabla^2$ and the convolution becomes a product:
\begin{equation}
-\frac{1}{2m}\nabla^2F-\frac{1}{\varepsilon r}F=EF .
\label{ema}
\end{equation}
The rapid oscillation of the true state inside each cell has gone into $u_0$, and its effect on the motion is contained in $m$.

This replacement can be tried on a crystal small enough to solve in full. Take one dimension, a cosine potential of period 2.646 \AA\ and amplitude 2.72 eV, and 240 cells in a periodic box. The gap between the two lowest bands is 2.718 eV, and the curvature at the bottom of the upper band gives a mass of 0.1119. Add a donor potential $-1/(\varepsilon\sqrt{x^2+w^2})$ with $\varepsilon=12.9$ and $w=20$ bohr $=10.58$ \AA. Diagonalizing the full Hamiltonian in plane waves puts the donor level 47.66 meV below the upper band (47.68 meV with 120 cells, so the last digit depends on the size of the box). The envelope equation with the same donor potential and the mass 0.1119 gives 47.74 meV, and with mass 1 it gives 75.58 meV. The band mass is thus the right one here, to 0.2\% of the binding energy.

\section{The ground state}

Take $F$ real and normalized; for a complex $F$ the argument applies to its real and imaginary parts separately. For any length $a>0$,
\begin{equation}
0\le\int\Big|\nabla F+\frac{\hat{\mathbf r}}{a}F\Big|^2d^3r
=\int\Big(|\nabla F|^2+\frac{F^2}{a^2}+\frac1a\,\hat{\mathbf r}\cdot\nabla F^2\Big)d^3r,
\end{equation}
because $2F\nabla F=\nabla F^2$. Integrate the last term by parts. The surface terms vanish at infinity and at the origin, and $\nabla\cdot\hat{\mathbf r}=2/r$, so it equals $-(2/a)\int F^2/r\,d^3r$. Divide by $2m$ and rearrange:
\begin{equation}
\frac1{2m}\int|\nabla F|^2d^3r-\frac1{ma}\int\frac{F^2}{r}d^3r\ \ge\ -\frac1{2ma^2}.
\end{equation}
The left side is the mean energy of (\ref{ema}) if $1/(ma)=1/\varepsilon$, that is, if $a=\varepsilon/m$. Hence no state has a mean energy below $-1/(2ma^2)=-m/(2\varepsilon^2)$. The trial function (\ref{trial}) reaches this value, so it is the ground state:
\begin{equation}
\boxed{E_b=\frac{m}{2\varepsilon^2}\ \text{hartree}=\frac{m}{\varepsilon^2}\,\mathrm{Ry},\qquad
a=\frac{\varepsilon}{m}\ \text{bohr}}
\label{result}
\end{equation}
The bound also rules out (\ref{wrong}), which would place a state far below the lowest possible energy.

\section{Numbers for GaAs}

The two parameters give
\begin{align}
E_b&=\frac{0.067\times13.6057\ \mathrm{eV}}{12.9^2}
=\frac{0.91158\ \mathrm{eV}}{166.41}=0.00548\ \mathrm{eV}=5.48\ \mathrm{meV},\\
a&=\frac{12.9}{0.067}\times0.52918\ \text{\AA}=101.9\ \text{\AA}=10.19\ \mathrm{nm}.
\end{align}
The light mass reduces the hydrogen value 15 times and the screening reduces it 166 times. A finite-difference solution of the radial form of (\ref{ema}) also gives 5.48 meV.

The orbit justifies the assumption of a slow envelope. With a lattice constant of roughly 5.65 \AA, a primitive cell has the volume $5.65^3/4=45$ \AA$^3$, and a sphere of radius $a$ holds about $9.8\times10^4$ of them. The envelope contains wave vectors of order $1/a$, while reciprocal lattice vectors are at least of order $2\pi/5.65=1.1$ \AA$^{-1}$. Each dropped term with $\mathbf G\neq0$ is thus smaller by a factor of order $(1/113)^2$, or $10^{-4}$. There are several such terms, so their sum can reach the order of $10^{-3}$, and more where the macroscopic $\varepsilon$ fails at these short wavelengths. The replacement of $u_{\mathbf k}$ by $u_0$ has an error of a different kind, of order $E_b/E_g$ with $E_g$ the band gap; in the two-band model below it is about $3\times10^{-3}$ at $k=1/a$. The probability of finding the electron within 5 \AA\ of the donor is $1.5\times10^{-4}$.

A heavy mass shows where the picture breaks down. With $m=1$ and the same $\varepsilon$, (\ref{result}) would give $a=6.8$ \AA, hardly more than the lattice constant. Over much of the orbit the potential would then vary strongly within a single cell, and neither the envelope equation nor the macroscopic $\varepsilon$ could be trusted.

The static permittivity includes the displacement of the ions, which must be able to follow the electron. The optical phonon energy in GaAs is roughly 36 meV, 6.6 times $E_b$, so the lattice is fast compared with the electron's orbital motion. If the ions did not respond, the high-frequency permittivity, roughly 10.9, would apply and the binding energy would be 7.67 meV. The ratio 6.6 is finite, and the small lag of the ions is not evaluated here.

\section{How firm is the second figure?}

\textbf{Input.} From (\ref{result}), $dE_b/E_b=dm/m-2\,d\varepsilon/\varepsilon$. An error of 1\% in $\varepsilon$ alone changes $E_b$ by 2\%, or 0.11 meV.

\textbf{Short range.} Close to the donor the crystal cannot screen fully. A simple model adds $-(1-1/\varepsilon)e^{-r/s}/r$ to $U$, which restores the bare attraction for $r\ll s$. Take $s=1.0$ \AA, a rough choice. Since $s\ll a$, the density may be set to its central value $1/(\pi a^3)$, and the first-order gain in binding is
\begin{equation}
\frac{1-1/\varepsilon}{\pi a^3}\int_0^\infty4\pi r\,e^{-r/s}dr=\frac{4s^2}{a^3}\Big(1-\frac1\varepsilon\Big),
\end{equation}
about 0.05 meV. Solving the radial equation numerically with the extra term gives 0.056 meV. The true shift depends on the donor species, which this model does not distinguish.

\textbf{Band shape.} Let the conduction band be coupled to one valence band, a gap $E_g$ below, by a matrix element $Pk$. The upper eigenvalue of the two-band matrix is
\begin{equation}
E(k)=\frac{k^2}2-\frac{E_g}2+\frac12\sqrt{E_g^2+4P^2k^2}
\approx\frac{k^2}{2}+\frac{P^2k^2}{E_g}-\frac{P^4k^4}{E_g^3}.
\end{equation}
The quadratic terms must equal $T=k^2/(2m)$, so $P^2/E_g=(1-m)/(2m)$. The quartic term is then $-\alpha T^2$ with $\alpha=(1-m)^2/E_g$. To average $T^2$, use (\ref{ema}) in the form $TF=(E-U)F$. Since $1/\varepsilon=2E_ba$, this is $TF=E_b(2a/r-1)F$, and
\begin{equation}
\langle T^2\rangle=E_b^2\Big(4a^2\Big\langle\frac1{r^2}\Big\rangle-4a\Big\langle\frac1r\Big\rangle+1\Big)=E_b^2(8-4+1)=5E_b^2,
\end{equation}
with $\langle1/r^2\rangle=(4/a^3)\int_0^\infty e^{-2r/a}dr=2/a^2$. For a gap of roughly 1.5 eV, $5\alpha E_b^2=0.087$ meV. This is a scale, not a correction to be added, because terms of the same order containing the gradient of $U$ have been left out. These terms have the opposite sign, and how much they cancel depends on the form of the coupling. With a vector coupling $P\mathbf k$ to three $p$-like valence states the net extra binding is about 0.01 meV; with a scalar coupling $P|\mathbf k|$ to a single band it is about 0.05 meV.

With the values chosen here, the first two effects are 2\% and 1\% of $E_b$, and the band shape contributes between 0.2\% and 1\%, depending on the form of the coupling. The short-range figure depends strongly on $s$: by the formula above it grows as $s^2$, and beyond first order it grows faster, the full shift rising from 0.056 meV at $s=1$ \AA\ to 0.27 meV at $s=2$ \AA. The second figure in ``about 5.5 meV'' therefore belongs to the model, and a real donor may differ in it.

\section{Is the donor ionized at room temperature?}

At 300 K the thermal energy is 25.85 meV, well above $E_b$, but this comparison alone does not give the ionized fraction. Consider $N_d=10^{15}$ cm$^{-3}$ donors and no acceptors. Let $\theta$ be the thermal energy and $\mu$ the chemical potential. For a dilute electron gas the band holds
\begin{equation}
n=2\int\frac{d^3k}{(2\pi)^3}\,e^{\mu/\theta-k^2/(2m\theta)}=N_ce^{\mu/\theta},\qquad
N_c=2\Big(\frac{m\theta}{2\pi}\Big)^{3/2}.
\end{equation}
Double occupation of a donor is neglected: repulsion by the first electron leaves a second one bound by far less than $\theta$, and with $n\ll N_c$ such a state is rarely filled. The ratio of neutral to ionized donors is then $We^{\mu/\theta}=Wn/N_c$, where $W$ sums $e^{E_b/\theta}$ over the bound states. The ground level has two spin states and contributes $2e^{E_b/\theta}$.

Including the next level shows how much the answer depends on which excited states are counted as neutral donors. In units of $a$ for length and $2E_b$ for energy, (\ref{ema}) is the hydrogen equation. With $F=u/\rho$ times an angular function of angular momentum $l$, it reads
\begin{equation}
-\tfrac12u''+\frac{l(l+1)}{2\rho^2}u-\frac u\rho=\epsilon u .
\end{equation}
Substitution shows that $u=(\rho-\rho^2/2)e^{-\rho/2}$ for $l=0$ and $u=\rho^2e^{-\rho/2}$ for $l=1$ both have $\epsilon=-1/8$, a binding energy of $E_b/4$. These are $1+3$ orbitals, or eight states with spin, so that $W=2e^{E_b/\theta}+8e^{E_b/(4\theta)}$.

Neutrality requires $n$ to equal the density of ionized donors. With $x=n/N_d$, the neutral fraction is $1-x=x\,Wn/N_c=x^2WN_d/N_c$, hence
\begin{equation}
\frac{x^2}{1-x}=K,\qquad K=\frac{N_c}{N_dW},\qquad x=\frac{-K+\sqrt{K^2+4K}}2 .
\end{equation}

At 300 K, $N_c=4.35\times10^{17}$ cm$^{-3}$. The ground level alone gives $W=2.47$, $K=176$ and $x=0.994$; with the second level $x=0.976$. At 77 K, $N_c=5.66\times10^{16}$ cm$^{-3}$, and the two results are 0.930 and 0.826. The thermal energy there, 6.64 meV, is close to $E_b$, yet most donors are still ionized, because the band offers far more states than there are donors. The second level is itself a borderline case: its orbitals have mean radii of $5a$ to $6a$, more than half the mean donor spacing of 1000 \AA, so they already overlap those of neighbouring donors. The fractions that include it therefore show the sensitivity of the estimate and are not more accurate values. Higher levels are larger still and are omitted, since they do not belong to isolated donors. Screening of the donor by the free electrons is also left out. In a Debye model the screening length at 77 K is about $7a$, the ground level is bound by about 4.1 meV, and the two fractions rise to about 0.94 and 0.85; at 300 K they change by about 0.001.

\section{Beside real material}

The mass used here is typical of cold GaAs, while 12.9 is the permittivity near room temperature. In cold material the permittivity is roughly 12.4 to 12.6, for which (\ref{result}) gives 5.7 to 5.9 meV. Measured binding energies of shallow donors in GaAs are roughly 6 meV. The model also assumes that each donor is isolated. By the rule of thumb $(0.25/a)^3$, donor orbits merge into a metallic state near $1.5\times10^{16}$ cm$^{-3}$. In a layer doped to $10^{17}$ cm$^{-3}$, well above this density, a separate donor level of 5.5 meV no longer exists. Fields matter as well. A uniform force $f$ changes the potential energy on one side of the donor to $-1/(\varepsilon r)-fr$, whose highest value is $-2\sqrt{f/\varepsilon}$. This barrier sinks to the level $-E_b$ when $f=\varepsilon E_b^2/4=E_b/(8a)$, a field of only 0.00067 MV/cm. Fields in a transistor can reach roughly 0.1 MV/cm, far more than is needed to pull the electron off the donor. A binding energy of this size therefore describes lightly doped material in a field well below 0.00067 MV/cm. This limit concerns the existence of the level, not its occupation: the electron tunnels out in about $10^{-10}$ s at that field and in about $10^{-6}$ s at half of it. A free electron gains $E_b$ over a path of 1 $\mu$m in only 55 V/cm, so collisions can empty the donors at much weaker fields.

Numbers in the example were calculated in double precision.
